# Why Narrow Direct Gaps Tend to Give Light Electrons

Take three model semiconductors with direct gaps of 1.40, 0.75 and 0.35 eV and the same momentum coupling between conduction and valence bands. Their conduction electrons have masses of 0.064, 0.037 and 0.019 times the free mass \(m\). The gap falls by a factor of 4.00 and the mass by 3.41. Why does an electron near one band edge respond to a force as if its inertia were set by the distance to another band?

## Setting and assumptions

An electron moves in a periodic local potential \(U(\mathbf r)\), with \(H_0=p^2/2m+U\). The crystal has the tetrahedral symmetry of zincblende. Its conduction minimum is at \(\mathbf k=0\) and is built from an s-like cell function \(S\), degenerate only in spin. The valence edge is built from three p-like functions \(X,Y,Z\). Spin-orbit coupling splits this edge by \(\Delta\) and is otherwise neglected. Energy is measured from the valence top, so the conduction edge lies at the direct gap \(E_g\). The mass \(m_c\) is defined by

\[
E_c(\mathbf k)=E_g+\frac{\hbar^2k^2}{2m_c}+\dots
\]

**Theorem.** Let \(p=\langle S|p_x|X\rangle\) and \(E_P=2|p|^2/m\). If the conduction edge is coupled to these valence states alone, its mass is isotropic and

\[
\frac{m}{m_c}=1+\frac{E_P}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right). \tag{1}
\]

At fixed \(E_P\) and \(\Delta\), \(m_c\) falls when \(E_g\) falls.

The proof needs three lemmas: how momentum couples bands, which couplings symmetry allows, and how spin-orbit coupling distributes them in energy.

## Lemma 1: curvature from momentum coupling

*For a band edge \(c\) that is nondegenerate apart from spin and has no first-order shift, the mass along a unit vector \(\mathbf n\) obeys*

\[
\frac{m}{m_c}=1+\frac{2}{m}\sum_{n\ne c}\frac{|\mathbf n\cdot\mathbf p_{cn}|^2}{E_c-E_n}. \tag{2}
\]

*Proof.* Write the Bloch state as \(\psi=e^{i\mathbf k\cdot\mathbf r}u\), with \(u\) periodic. Since \(\mathbf p\,(e^{i\mathbf k\cdot\mathbf r}u)=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u\), the cell function \(u\) obeys a Schrödinger equation with

\[
H_{\mathbf k}=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}+U
=H_0+\frac{\hbar}{m}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m}.
\]

The last term is a number and shifts every band equally. The middle term is the perturbation. Its first-order shift contains \(\langle S|\mathbf p|S\rangle\), a vector that the tetrahedral operations must leave unchanged. No nonzero vector has this property, so the shift vanishes. To second order,

\[
E_c(\mathbf k)=E_c+\frac{\hbar^2k^2}{2m}+\frac{\hbar^2}{m^2}\sum_{n\ne c}\frac{|\mathbf k\cdot\mathbf p_{cn}|^2}{E_c-E_n}.
\]

Set \(\mathbf k=k\mathbf n\) and take out the factor \(\hbar^2k^2/2m\). The sum is then multiplied by \(2/m\), which gives (2). \(\square\)

The sign of each term follows from level repulsion. A state below the edge pushes it upward as \(k\) grows, which adds curvature and lightens the electron. A state above pushes it down and makes the electron heavier. The coupling connects cell functions at the same \(\mathbf k\), so the denominators are vertical energy differences. An indirect gap does not appear in them.

## Lemma 2: one number describes the coupling

*The nonzero elements between \(S\) and the p-like functions are \(\langle S|p_x|X\rangle=\langle S|p_y|Y\rangle=\langle S|p_z|Z\rangle=p\).*

*Proof.* A half turn about \(x\) leaves \(S\) and \(p_x\) unchanged and reverses \(Y\) and \(Z\). Hence \(\langle S|p_x|Y\rangle\) equals its own negative and vanishes, as does \(\langle S|p_x|Z\rangle\). Half turns about \(y\) and \(z\) remove the other mixed elements. A threefold rotation about \([111]\) permutes the axes cyclically, which makes the three remaining elements equal. \(\square\)

For \(\mathbf k=k\mathbf n\), the edge is therefore coupled to the single combination \(|N\rangle=n_x|X\rangle+n_y|Y\rangle+n_z|Z\rangle\), with strength \(\hbar kp/m\) and with spin conserved.

## Lemma 3: two thirds at the top, one third below

*For either spin, \(|N\rangle\) has weight \(2/3\) in the valence-top states at energy 0 and weight \(1/3\) in the split-off states at \(-\Delta\). Neither level couples opposite spins of \(|N\rangle\).*

*Proof.* In the p-like space, let \(\Lambda=\mathbf L\cdot\boldsymbol\sigma\), with \(\mathbf L\) the angular momentum in units of \(\hbar\) for \(l=1\) and \(\boldsymbol\sigma\) the Pauli matrices. Because \(\boldsymbol\sigma\) is twice the spin,

\[
\Lambda=j(j+1)-l(l+1)-s(s+1)=
\begin{cases}\tfrac{15}{4}-2-\tfrac34=1,& j=\tfrac32,\\[2pt] \tfrac34-2-\tfrac34=-2,& j=\tfrac12.\end{cases}
\]

The valence energy \(H_v=(\Delta/3)(\Lambda-1)\) thus equals 0 for \(j=3/2\) and \(-\Delta\) for \(j=1/2\). The projectors on the two levels are

\[
P_{3/2}=\frac{2+\Lambda}{3},\qquad P_{1/2}=\frac{1-\Lambda}{3},
\]

since each equals 1 on its own level and 0 on the other. In the basis \(X,Y,Z\), the matrices of \(\mathbf L\) are imaginary and antisymmetric. For the real vector \(\mathbf n\) this gives \(\langle N|\mathbf L|N\rangle=0\). Therefore \(\langle N\sigma|\Lambda|N\sigma'\rangle=0\) for every pair of spins, and the projectors reduce to \(\tfrac23\delta_{\sigma\sigma'}\) and \(\tfrac13\delta_{\sigma\sigma'}\). \(\square\)

## Proof of the theorem

The squared coupling \(|p|^2\) is divided between the two valence levels in the ratio of Lemma 3. The energy denominators in (2) are \(E_g-0\) and \(E_g-(-\Delta)\). Hence

\[
\frac{m}{m_c}=1+\frac{2|p|^2}{m}\left(\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right),
\]

which is (1). Opposite spins do not mix, so using (2) for each spin separately is justified. The direction \(\mathbf n\) has dropped out, so the mass is isotropic. At fixed \(E_P\) and \(\Delta\),

\[
\frac{d}{dE_g}\frac{m}{m_c}=-\frac{E_P}{3}\left[\frac{2}{E_g^2}+\frac{1}{(E_g+\Delta)^2}\right]<0 .
\]

A smaller gap thus means a larger \(m/m_c\) and a smaller \(m_c\). \(\square\)

**Limits.** For \(\Delta=0\), (1) becomes \(m/m_c=1+E_P/E_g\). For \(\Delta\gg E_g\), the split-off term is small beside the valence-top term and \(m/m_c\simeq1+2E_P/(3E_g)\). In both limits \(m_c\) is nearly proportional to \(E_g\) when \(E_P\gg E_g\). In general it falls by a smaller factor than the gap, because neither the free-electron term 1 nor the offset \(\Delta\) shrinks with \(E_g\). This accounts for the ratio 3.41 beside the gap ratio 4.00.

## Why the coupling changes less than the gap

The theorem holds \(E_P\) fixed. Whether a series of crystals comes near this condition is a separate question, and a one-dimensional crystal shows what is at stake.

Let \(U=2V\cos(2\pi x/a)\) with \(V>0\), and measure \(k\) from the zone boundary. For a small potential, keep the two waves \(e^{\pm i\pi x/a}\). They have equal kinetic energy and are coupled by \(V\), so their combinations are shifted by \(\pm V\). The upper state is \(\cos(\pi x/a)\), the lower is \(\sin(\pi x/a)\), and the gap is \(2V\). Differentiating the sine gives

\[
-i\hbar\frac{d}{dx}\sin\frac{\pi x}{a}=-\frac{i\hbar\pi}{a}\cos\frac{\pi x}{a},
\qquad |p|=\frac{\hbar\pi}{a},\qquad E_P=\frac{2}{m}\left(\frac{\hbar\pi}{a}\right)^2 .
\]

The potential sets the gap but has dropped out of \(E_P\). The momentum element measures the wavelength of the cell functions, which the lattice constant fixes.

With many plane waves at \(a=0.50\) nm, reducing \(V\) from 0.60 to 0.15 eV lowers the gap from 1.197 to 0.300 eV. Meanwhile \(E_P\) moves only from 6.08 to 6.02 eV, and the mass falls from 0.165 to 0.047 \(m\). For the narrowest gap, the valence band alone gives \(m/m_c=1+6.020/0.3000=21.07\), or 0.0475 \(m\), in agreement with the curvature of the computed band.

**Counterexample.** Compare \(a=0.5\) nm, \(V=0.40\) eV with \(a=0.8\) nm, \(V=0.20\) eV. The gap falls from 0.799 to 0.399 eV, yet the electron becomes heavier, from 0.117 to 0.144 \(m\). The longer lattice constant has reduced \(E_P\) from 6.04 to 2.37 eV, a larger factor than that of the gap. For one valence partner the mass depends on \(E_P/E_g\), so a narrower gap gives a lighter electron when \(E_P\) falls by a smaller factor than \(E_g\). This is why the rule is a tendency.

In three dimensions, an estimate of scale follows from the standing waves \(S\propto\cos gx\cos gy\cos gz\) and \(X\propto\sin gx\cos gy\cos gz\), with \(g=2\pi/a\). Differentiation along \(x\) turns the second into \(g\) times the first, so \(|p|=2\pi\hbar/a\) and \(E_P=2(2\pi\hbar/a)^2/m\). At \(a=0.58\) nm this is 17.9 eV. Real cell functions are mixtures of more waves. The estimate does indicate that related compounds whose lattice constants differ by less than a tenth can have values of \(E_P\) within about a fifth of each other, since the estimate scales as \(1/a^2\), while their gaps differ severalfold.

## Proposition: away from the edge

*Within the same set of states, with \(W=E-\hbar^2k^2/2m\), the conduction band obeys*

\[
E-E_g=\frac{\hbar^2k^2}{2m}\left[1+\frac{E_P}{3}\left(\frac{2}{W}+\frac{1}{W+\Delta}\right)\right]. \tag{3}
\]

*Proof.* Let \(A\) be the amplitude on \(S\) for one spin and \(B\) the vector of p-like amplitudes. The eigenvalue equations are

\[
(W-E_g)A=\frac{\hbar k p}{m}\langle N|B\rangle,\qquad
(W-H_v)B=\frac{\hbar k p^*}{m}A\,|N\rangle .
\]

Solve the second for \(B\) and insert it in the first. Lemma 3 gives \(\langle N|(W-H_v)^{-1}|N\rangle=\tfrac{2}{3W}+\tfrac{1}{3(W+\Delta)}\), and \(\hbar^2k^2|p|^2/m^2=(\hbar^2k^2/2m)E_P\). Adding \(\hbar^2k^2/2m\) to both sides yields (3). \(\square\)

As \(k\to0\), \(W\to E_g\) and (1) returns. Higher in the band \(W\) exceeds \(E_g\), the repulsion weakens and the band rises more slowly than a parabola.

In the gap, set \(k=i\kappa\). Equation (3) then fixes the decay constant \(\kappa(E)\). In a uniform field \(F\) the band energy changes by \(eF\,dx\) over \(dx\), so the WKB probability for crossing the gap without transverse momentum is

\[
T\simeq e^{-\Gamma},\qquad \Gamma=\frac{2}{eF}\int_0^{E_g}\kappa(E)\,dE .
\]

For \(\Delta=0\) and \(E_P\gg E_g\), the free-electron terms may be dropped. Then (3) gives \((\hbar^2\kappa^2/2m)E_P=E(E_g-E)\). Since \(\int_0^{E_g}\sqrt{E(E_g-E)}\,dE=\pi E_g^2/8\),

\[
\Gamma\simeq\frac{\pi E_g^2}{4eF}\sqrt{\frac{2m}{\hbar^2E_P}} .
\]

The gap thus enters the exponent as its square.

## Worked example: a thin transistor channel

The model takes \(E_P=22\) eV and \(\Delta=0.35\) eV. For \(E_g=0.75\) eV, the two valence terms in (1) are

\[
\frac{2\times22}{3\times0.75}=19.56,\qquad \frac{22}{3\times1.10}=6.67 .
\]

Hence \(m/m_c=1+19.56+6.67=27.2\) and \(m_c=0.0367\,m=3.35\times10^{-29}\) g. Without spin-orbit splitting the mass would be 0.0330 \(m\). The splitting lowers a third of the coupled weight, which weakens its repulsion.

**Remote bands.** Let a p-like band lie a height \(d\) above the conduction edge, with coupling energy \(E_P'\). By (2) it contributes \(-E_P'/d\). For the assumed values \(E_P'=6\) eV and \(d=3\) eV, this lowers \(m/m_c\) to 25.2 and raises the mass by 7.9%, to 0.040 \(m\). The value of \(E_P'\) is only illustrative: this coupling vanishes by parity in a diamond crystal and can be much smaller than 6 eV in zincblende compounds.

**Confinement and filling.** Consider a film of thickness \(L=10\) nm with hard walls, taken to mean that the amplitude on \(S\) vanishes there, holding \(n_s=2\times10^{12}\) electrons per cm² at low temperature. The lowest subband has \(k_w=\pi/L=0.314\) nm⁻¹. Counting two spins in a disc gives \(n_s=2\pi k_F^2/(2\pi)^2\), so \(k_F=\sqrt{2\pi n_s}=0.354\) nm⁻¹. The total is \(k=\sqrt{k_w^2+k_F^2}=0.474\) nm⁻¹. This is below the second subband's \(2\pi/L\), so one subband is filled.

A constant mass would put the Fermi level 0.233 eV above the bulk edge; (3) puts it at 0.192 eV. Of this, 0.093 eV is confinement and 0.099 eV is filling. The filling energy is nearly four times \(k_BT=0.026\) eV at 300 K, so the gas remains degenerate at room temperature.

The mass that relates momentum to velocity is \(\hbar^2k/(dE/dk)\). Because \(E\) depends on \(|\mathbf k|\) alone, it also applies to motion in the plane. At the Fermi level it is 0.052 \(m\), which is 42% above the edge value. Of the mass corrections sized here, this is the largest. Hard walls overstate it somewhat: with barriers about 0.5 eV high the confinement energy falls to about 0.06 eV and the mass to about 0.050 \(m\). The film floor is also taken flat, although this sheet charge under a one-sided gate bends it by about 0.1 eV.

**Heating.** A rough gap reduction of 0.04 eV for a rise of 100 K lowers the edge mass by 4.7%, if \(E_P\) stays fixed and the whole reduction enters (1).

**Tunnelling.** For bulk material and no transverse momentum, at \(F=0.5\) MV/cm, held the same for all three gaps, \(\Gamma\) is 36, 10.6 and 2.4 for gaps of 1.40, 0.75 and 0.35 eV. The factors \(e^{-\Gamma}\) are about \(2\times10^{-16}\), \(2\times10^{-5}\) and 0.09. The first and last exponents differ by a factor of 15, close to the 16 of the quadratic law. WKB is normally justified by a large \(\Gamma\); for the narrowest gap this condition is not well met, and the accuracy of the estimate there is not tested here. In the 10 nm film with the field along it, confinement adds a transverse wave number of at least \(\pi/L\). This widens the barrier and raises the exponents, in proportion most for the narrowest gap, so the bulk figures overstate tunnelling in the film. The chosen field also exceeds typical bulk breakdown fields for such gaps, by far for the narrowest; it stands for a peak field over a short distance, not for one that a thick sample would sustain. These are crossing probabilities, not leakage currents, which also depend on the length and shape of the high-field region.

**Beside real channels.** The three gaps lie roughly in the regime of GaAs, InGaAs matched to InP, and InAs, whose room-temperature edge masses are roughly 0.063, 0.041 and 0.023 \(m\). The model gives 0.064, 0.037 and 0.019 \(m\): the order is right and the GaAs value is close, but the other two are low, most clearly for InAs. There, subtracting the same remote-band term of 2 from \(m/m_c=53.4\) raises the mass by only about 4%, so it does not remove the difference. A common \(E_P\) and \(\Delta\) are simplifications, and real compounds differ in both. In a thin, filled channel the electrons also do not stay at the band edge; for the film above this moves the mass from 0.037 to 0.052 \(m\), the largest of the corrections sized here. Silicon lies outside the theorem, since its conduction minima are away from \(\mathbf k=0\) and its indirect gap is not a denominator in (2).

For channels of similar \(E_P\), narrowing the direct gap therefore lowers the edge mass but, at a given field, raises interband tunnelling much more steeply. The gain in mass refers to the band edge. At the Fermi level of the 10 nm film above, (3) gives 0.073, 0.052 and 0.043 \(m\) for the three gaps, a ratio of 1.7 instead of 3.4. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
1D crystal: lattice constant = 0.50 nm
1D crystal: E_P for pure cosine and sine = 6.016 eV
1D V=0.60 eV: gap = 1.1970 eV, E_P = 6.076 eV
   mass: curvature 0.16475 m, valence only 0.16458 m
1D V=0.30 eV: gap = 0.5996 eV, E_P = 6.031 eV
   mass: curvature 0.09044 m, valence only 0.09043 m
1D V=0.15 eV: gap = 0.3000 eV, E_P = 6.020 eV
   mass: curvature 0.04746 m, valence only 0.04746 m
Counterexample a=0.5 nm, V=0.40 eV: gap = 0.7991 eV,
   E_P = 6.043 eV, mass = 0.1168 m
Counterexample a=0.8 nm, V=0.20 eV: gap = 0.3993 eV,
   E_P = 2.367 eV, mass = 0.1444 m
3D standing waves, a = 0.58 nm: p/hbar = 10.833 1/nm
3D standing waves: estimated E_P = 17.88 eV
Model: E_P = 22.0 eV, spin-orbit splitting = 0.35 eV
Gap 1.40 eV: m/m_c = 15.667, m_c = 0.06383 m
Gap 0.75 eV: m/m_c = 27.222, m_c = 0.03673 m
Gap 0.35 eV: m/m_c = 53.381, m_c = 0.01873 m
Widest to narrowest: gap ratio = 4.00, mass ratio = 3.41
Main case gap 0.75 eV: valence-top term = 19.556
Main case: split-off term = 6.667
Main case: mass = 3.346e-29 g
Main case without spin-orbit: mass = 0.03297 m
Remote band: coupling = 6.0 eV, height = 3.0 eV
Remote band: mass = 0.03965 m, change = +7.9 %
Channel: thickness = 10 nm, density = 2.0e+12 1/cm2
Channel: k_wall = 0.3142, k_Fermi = 0.3545, total = 0.4737 1/nm
Channel: confinement energy = 0.0927 eV
Channel: Fermi energy above subband = 0.0991 eV
Channel: kT at 300 K = 0.0259 eV
Channel: Fermi level above bulk edge = 0.1917 eV
Channel: same with constant mass = 0.2327 eV
Channel: mass at Fermi level = 0.05227 m, change = +42.3 %
Heating by 100 K: rough gap drop = 0.04 eV
Heating: mass = 0.03499 m, change = -4.7 %
Tunnelling: field = 0.5 MV/cm
Tunnelling gap 1.40 eV: exponent = 36.05, exp(-exponent) = 2.20e-16
Tunnelling gap 0.75 eV: exponent = 10.63, exp(-exponent) = 2.42e-05
Tunnelling gap 0.35 eV: exponent = 2.40, exp(-exponent) = 9.11e-02
```
